# Yamaguchi's spin projection derived and tested on the Hubbard dimer

## Problem

Two electrons are described by a spin-free Hamiltonian $H$. A broken-symmetry (BS) determinant places a spin-up electron in the orbital $a$ and a spin-down electron in the orbital $b$. Both orbitals are real and normalized, and their overlap is $s=\langle a|b\rangle$ with $|s|<1$. The high-spin (HS) determinant places two spin-up electrons in the same $a$ and $b$. The energies of the determinants are the expectation values $E_{\rm BS}$ and $E_{\rm HS}$.

1. Find the singlet and triplet weights in the BS determinant, and its $\langle S^2\rangle$.
2. Express the energy of its singlet part through $E_{\rm BS}$, $E_{\rm HS}$ and $\langle S^2\rangle_{\rm BS}$. Translate the resulting singlet–triplet gap into a coupling $J$, defined by $H_{\rm eff}={\rm const}-2J\,\mathbf S_A\cdot\mathbf S_B/\hbar^2$ for two spins one-half.
3. For the Hubbard dimer with two electrons,
$$H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1}^{2}n_{i\uparrow}n_{i\downarrow},\qquad t,U>0,$$
find the exact singlet–triplet gap.
4. Find the lowest determinant with one electron of each spin (unrestricted Hartree–Fock, UHF).
5. Apply the result of part 2 to it. Compare with the exact gap at large $U$, at small $U$ and where the symmetry breaking sets in.
6. Evaluate the gaps for $t=0.5$ eV and $U=4$ eV.

## Solution

### 1. Spin contamination

Written out for electrons 1 and 2, the determinant is
$$\Phi_{\rm BS}=\frac{1}{\sqrt2}\left[a(1)b(2)\,{\uparrow\downarrow}-b(1)a(2)\,{\downarrow\uparrow}\right].$$
Define the symmetric and antisymmetric spatial functions $F_\pm=a(1)b(2)\pm b(1)a(2)$. Then $a(1)b(2)=(F_++F_-)/2$ and $b(1)a(2)=(F_+-F_-)/2$. Inserting these and collecting terms gives
$$\Phi_{\rm BS}=\tfrac12\left(F_+\chi_S+F_-\chi_T\right),\qquad \chi_{S}=\frac{{\uparrow\downarrow}-{\downarrow\uparrow}}{\sqrt2},\quad \chi_{T}=\frac{{\uparrow\downarrow}+{\downarrow\uparrow}}{\sqrt2}.$$
The first term is a singlet and the second is the $M=0$ component of a triplet.

In $\langle F_\pm|F_\pm\rangle$ the two direct terms give 1 each and the two cross terms give $\pm s^2$ each, so the squared norm is $2(1\pm s^2)$. With the prefactor $\tfrac14$, the weights are
$$w_S=\frac{1+s^2}{2},\qquad w_T=\frac{1-s^2}{2}.$$
Since $S^2$ is $0$ in the singlet and $2\hbar^2$ in the triplet,
$$\langle S^2\rangle_{\rm BS}=2\hbar^2w_T=\hbar^2(1-s^2).$$
For well-separated orbitals ($s\to0$) the determinant is half singlet and half triplet.

### 2. Removing the triplet

The normalized HS determinant is $F_-\,{\uparrow\uparrow}/\sqrt{2(1-s^2)}$. It has the same spatial function $F_-$ as the triplet part of $\Phi_{\rm BS}$. Because $H$ does not act on spin, that triplet part has the energy $E_{\rm HS}$. For the same reason $H$ has no matrix element between the $\chi_S$ and $\chi_T$ terms. Calling the energy of the normalized singlet part $E_{\rm P}$, we have
$$E_{\rm BS}=(1-w_T)E_{\rm P}+w_TE_{\rm HS}.$$
Subtracting both sides from $E_{\rm HS}$ gives $E_{\rm HS}-E_{\rm BS}=(1-w_T)(E_{\rm HS}-E_{\rm P})$. With $w_T=\langle S^2\rangle_{\rm BS}/2\hbar^2$, the projected gap is
$$\Delta_{\rm Y}\equiv E_{\rm HS}-E_{\rm P}=\frac{2\,(E_{\rm HS}-E_{\rm BS})}{2-\langle S^2\rangle_{\rm BS}/\hbar^2}.$$

For two spins one-half, $\mathbf S_A\cdot\mathbf S_B$ equals $-\tfrac34\hbar^2$ in the singlet and $+\tfrac14\hbar^2$ in the triplet. The effective Hamiltonian therefore has the gap $E_T-E_S=-2J$, and $J<0$ means a singlet ground state. Setting $\Delta_{\rm Y}=-2J$ and writing the 2 in the denominator as $\langle S^2\rangle_{\rm HS}/\hbar^2$ gives Yamaguchi's formula,
$$J=\frac{E_{\rm BS}-E_{\rm HS}}{\left(\langle S^2\rangle_{\rm HS}-\langle S^2\rangle_{\rm BS}\right)/\hbar^2}.$$

The derivation used three conditions.

- **Same orbitals.** If the HS determinant is optimized separately, its energy is in general not that of the triplet part of $\Phi_{\rm BS}$, and the formula becomes an approximation.
- **Two electrons.** With more electrons, several spin values can mix. The formula then follows if, in both determinants, the normalized component of spin $S$ has the energy $E(S)={\rm const}-J\,S(S+1)$ with the same constant and the same $J$. It is not enough that the exact levels obey this rule, since a component need not be an eigenstate. Under this condition the formula holds because the mean energy of either determinant is ${\rm const}-J\langle S^2\rangle/\hbar^2$, and subtracting two such means yields $J$.
- **Expectation values.** A density-functional energy is not the expectation value of $H$ in the Kohn–Sham determinant, so with approximate functionals the formula is a model.

The exact functional would need no correction here. A nondegenerate singlet ground state has equal spin densities, so its two-electron Kohn–Sham determinant has one doubly occupied orbital and $\langle S^2\rangle=0$. The expression for $\Delta_{\rm Y}$ then returns $E_{\rm HS}-E_{\rm BS}$ unchanged.

### 3. Exact gap of the dimer

Two spin-up electrons must sit on different sites. The Pauli principle blocks hopping and there is no double occupancy, so the triplet energy is $0$. This is the model's only state with two spin-up electrons, so the same-orbital condition holds automatically.

Write $|i,j\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|0\rangle$ and define the covalent and ionic singlets
$$|C\rangle=\frac{|1,2\rangle+|2,1\rangle}{\sqrt2},\qquad |I\rangle=\frac{|1,1\rangle+|2,2\rangle}{\sqrt2}.$$
Hopping takes either $|1,2\rangle$ or $|2,1\rangle$ to $-t(|1,1\rangle+|2,2\rangle)=-\sqrt2\,t|I\rangle$. Hence it takes $|C\rangle$ to $-2t|I\rangle$. In the basis $(|C\rangle,|I\rangle)$,
$$H=\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E^2-UE-4t^2=0.$$
The remaining singlet, $(|1,1\rangle-|2,2\rangle)/\sqrt2$, is not coupled by hopping and has energy $U$. The ground-state energy is the lower root $E_0$, and the gap is
$$\Delta=0-E_0=\frac{\sqrt{U^2+16t^2}-U}{2}.$$

### 4. The UHF determinant

Complex phases leave the site densities unchanged and cannot lower the hopping energy below its value for non-negative amplitudes. It is therefore enough to take $a=(\cos\alpha,\sin\alpha)$ and $b=(\cos\beta,\sin\beta)$ with both angles between $0$ and $\pi/2$. The energy is
$$E=-t(\sin2\alpha+\sin2\beta)+U(\cos^2\alpha\cos^2\beta+\sin^2\alpha\sin^2\beta).$$
The bracket after $U$ equals $\tfrac12(1+\cos2\alpha\cos2\beta)$. Let $p=\sin(\alpha+\beta)$ and $s=\cos(\alpha-\beta)$; the latter is the overlap $\langle a|b\rangle$. The addition theorems give $\sin2\alpha+\sin2\beta=2ps$ and
$$\cos2\alpha\cos2\beta=\tfrac12\left[(1-2p^2)+(2s^2-1)\right]=s^2-p^2,$$
so that
$$E=-2tps+\frac U2(1+s^2-p^2).$$
Here $p,s\ge0$ and $\partial E/\partial p=-2ts-Up\le0$, so for every $s$ the best choice is $p=1$, or $\beta=\pi/2-\alpha$. This choice is compatible with any $s$ from 0 to 1. Then
$$E(s)=-2ts+\frac U2s^2=\frac U2\left(s-\frac{2t}{U}\right)^2-\frac{2t^2}{U}.$$

- For $U>2t$ the minimum is at $s=2t/U$, with $E_{\rm BS}=-2t^2/U$. Each electron leans towards its own site.
- For $U\le2t$ the minimum is at the end point $s=1$, with energy $-2t+U/2$. Both electrons share one orbital, there is no triplet part, and projection changes nothing.

### 5. The projected gap

For $U>2t$ the unprojected difference is $E_{\rm HS}-E_{\rm BS}=2t^2/U$. Inserting $\langle S^2\rangle_{\rm BS}/\hbar^2=1-4t^2/U^2$ gives
$$\Delta_{\rm Y}=\frac{2\,(2t^2/U)}{1+4t^2/U^2}=\frac{4t^2U}{U^2+4t^2}.$$

**Large $U$.** Using $\sqrt{1+y}=1+y/2-y^2/8+y^3/16-\dots$ with $y=16t^2/U^2$, and the geometric series for $\Delta_{\rm Y}$,
$$\Delta=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\frac{128t^6}{U^5}-\dots,\qquad
\Delta_{\rm Y}=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\frac{64t^6}{U^5}-\dots$$
Both tend to $4t^2/U$. The unprojected difference has half this limit because the BS determinant is then half triplet. Simply doubling it gives $4t^2/U$, which is already wrong in the second term. Yamaguchi's formula is first wrong in the third.

The reason lies in the projected state. With $\beta=\pi/2-\alpha$ the determinant is
$$\cos^2\alpha\,|1,2\rangle+\sin^2\alpha\,|2,1\rangle+\sin\alpha\cos\alpha\,(|1,1\rangle+|2,2\rangle).$$
Since $s=\sin2\alpha$, its singlet part is $(|C\rangle+s|I\rangle)/\sqrt2$, with energy
$$E_{\rm P}(s)=\frac{-4ts+Us^2}{1+s^2}.$$
The exact ground state has the same form, $|C\rangle+s_0|I\rangle$. The two rows of its eigenvalue equation read $E_0=-2ts_0$ and $U-E_0=2t/s_0$. Therefore
$$E_{\rm P}(s)-E_0=\frac{(U-E_0)s^2-4ts-E_0}{1+s^2}=\frac{2t\,(s-s_0)^2}{s_0(1+s^2)}\ge0.$$
Thus $\Delta_{\rm Y}\le\Delta$, and the error is quadratic in the error of the overlap. From $s_0=\Delta/2t=2t/U-8t^3/U^3+\dots$, the UHF overlap is too large by about $8t^3/U^3$. The energy error is then $2t(8t^3/U^3)^2/(2t/U)=64t^6/U^5$ at leading order, as the series show. Choosing $s$ after projection instead of before would give $s=s_0$ and the exact singlet. The bound, the small error and this exactness belong to the model. Here the triplet energy is exact, and the ground state has only the two components $|C\rangle$ and $|I\rangle$. In a molecule described by more than two orbitals, both the projected singlet and the HS determinant miss further correlation, so the argument for the bound no longer applies and the error can be much larger.

**Small $U$.** For $U\le2t$ the two orbitals coincide, so no HS determinant can be built from them. Taking $E_{\rm HS}$ as the model's triplet energy $0$ and $\langle S^2\rangle_{\rm BS}=0$, the formula gives $2t-U/2$, while $\Delta=2t-U/2+U^2/16t-\dots$. The missing term is correlation that a single doubly occupied orbital cannot describe.

**Onset of symmetry breaking.** At $U=2t$, $\Delta_{\rm Y}=t$ while $\Delta=(\sqrt5-1)t\approx1.24\,t$, an error of $-19\%$ relative to the exact gap. The slope $d\Delta_{\rm Y}/dU$ is $-1/2$ just below this point. Just above it,
$$\frac{d\Delta_{\rm Y}}{dU}=\frac{4t^2(4t^2-U^2)}{(U^2+4t^2)^2}\to0.$$
The exact gap is smooth there. The UHF energy has slope $1/2$ on both sides, so the kink comes from $\langle S^2\rangle_{\rm BS}$, which starts to grow abruptly.

### 6. Numbers

For $t=0.5$ eV and $U=4$ eV:

- The overlap is $s=2(0.5)/4=0.25$, so $\langle S^2\rangle_{\rm BS}=(1-0.0625)\hbar^2=0.9375\,\hbar^2$ and the triplet weight is $0.469$.
- The BS energy is $E_{\rm BS}=-2(0.25)/4=-0.125$ eV, and $E_{\rm HS}=0$.
- The projected gap is $\Delta_{\rm Y}=2(0.125)/(2-0.9375)=0.2353$ eV $=3.770\times10^{-20}$ J, so $J=-0.1176$ eV.
- The exact gap is $\Delta=(\sqrt{20}-4)/2=0.2361$ eV $=3.782\times10^{-20}$ J.

Relative to the exact gap, the unprojected difference of 0.125 eV errs by $-47\%$, the doubled difference of 0.250 eV by $+5.9\%$, and the projected gap by $-0.33\%$. The best overlap is $s_0=0.236$, close to the UHF value of 0.25.

The gaps in units of $t$ show the approach to the limit:

| $U/t$ | $\Delta_{\rm Y}/t$ | $\Delta/t$ | $4t/U$ |
|---:|---:|---:|---:|
| 1 | 1.5000 | 1.5616 | 4.0000 |
| 3 | 0.9231 | 1.0000 | 1.3333 |
| 4 | 0.8000 | 0.8284 | 1.0000 |
| 8 | 0.4706 | 0.4721 | 0.5000 |
| 16 | 0.2462 | 0.2462 | 0.2500 |
| 32 | 0.1245 | 0.1245 | 0.1250 |

At $U/t=3$, not far above the onset, the projected gap is still 7.7% too small. By $U/t=16$ it agrees with the exact gap to the digits shown, while $4t^2/U$ is still about 1.5% too large.
